# Electron Counting and the Dimer Number of GaAs(001)-(2×N)

## Problem

An arsenic-terminated GaAs(001) surface has formed As–As dimers in its top layer. Its repeating cell is $(2\times N)$: two surface lattice spacings along the dimer bond and $N$ spacings across it. Of the dimer sites in a cell, $D$ are occupied and the others are vacant.

The following conditions hold.

- The second layer is complete and contains only Ga.
- Every As atom in the top layer belongs to a dimer.
- There are no Ga–Ga bonds, no adsorbates and no charged defects.

The surface is said to satisfy electron counting if the electrons of the neutral cell suffice, with none left over, to put two electrons in every bond and two in every As dangling orbital, while every Ga dangling orbital stays empty. Which values of $D$ and $N$ allow this, and what is the smallest cell?

The count is made in whole electrons per cell. Lengths are in nanometres and energies in electronvolts.

## A tempting solution

In bulk GaAs each atom has four bonds. Ga has three valence electrons and As has five, so Ga may be credited with $3/4$ electron per bond and As with $5/4$. A Ga–As bond then holds

$$
\frac34+\frac54=2
$$

electrons, as it should.

Now take one As atom of a surface dimer. It has two back bonds to Ga, one bond to its partner and one dangling orbital. The back bonds take $2\times 5/4=5/2$ of its five electrons, which leaves $5/2$. The atom needs one electron as its half of the dimer bond and two for its dangling orbital, three in all. It is therefore short by

$$
3-\frac52=\frac12 ,
$$

and a dimer, with two such atoms, is short by one electron.

The argument then continues: "A vacant site has no As atom, and the Ga orbitals exposed there are to be empty. Empty orbitals need no electrons, so vacant sites do not enter the balance. The cell is short by $D$ electrons. This vanishes only for $D=0$, so no dimerized surface satisfies electron counting, whatever the value of $N$."

## Where it fails

The shortage of one electron per dimer is correct. The error is in the treatment of the vacant sites. An empty Ga orbital *needs* no electrons, but the Ga atom still *brings* the $3/4$ electron that it would have put into the missing bond. The tempting solution discards these electrons.

The loss can be seen by testing the claimed solution $D=0$. That surface is a bare Ga layer. Each Ga atom has two upward orbitals, both to be left empty, and each atom brings $2\times 3/4=3/2$ electrons for them. Those electrons have no permitted place to go. The bare Ga layer therefore fails the count, although the tempting argument accepts it.

## The full balance

**Sites.** The unreconstructed top layer has one As site for each surface lattice point. A $(2\times N)$ cell contains $2N$ lattice points, hence $2N$ As sites. Two As atoms make a dimer, so there are $N$ dimer sites and

$$
0\le D\le N .
$$

The complete second layer has $2N$ Ga atoms. Each has two upward orbitals and two downward ones.

**Supply.** The $D$ dimers contain $2D$ As atoms with five electrons each, which gives $10D$. The downward half of each Ga atom takes part in ordinary bonds with the third layer. Those bonds are already balanced by $3/4+5/4=2$ and can be left out on both sides. What remains of each Ga atom is $3/4$ electron for each of its two upward orbitals, whether or not an As atom is there to bond with. The $2N$ atoms contribute

$$
2N\times 2\times\frac34=3N .
$$

The available number is

$$
n_{\text{av}}=10D+3N .
$$

**Demand.** One dimer has one As–As bond, with 2 electrons. Each of its two atoms has two back bonds, so there are four of these, with 8 electrons. Each atom also has one dangling orbital, so there are two, with 4 electrons. Thus

$$
n_{\text{req}}=(2+8+4)D=14D .
$$

The Ga dangling orbitals require nothing. Of the $4N$ upward Ga orbitals, $4D$ are used in back bonds, so their number is $4(N-D)$.

**Balance.** Let $Q$ be the number of electrons left over in the neutral cell. A negative $Q$ is a shortage. Then

$$
Q=n_{\text{av}}-n_{\text{req}}=10D+3N-14D=3N-4D .
$$

The surface satisfies electron counting if and only if $Q=0$, that is,

$$
D=\frac{3N}{4}.
$$

**Smallest cell.** Both $D$ and $N$ are integers. From $4D=3N$, the number 4 divides $3N$. Since 3 and 4 have no common factor, 4 must divide $N$. Conversely, if $N=4m$ with $m$ a positive integer, then $D=3m$ is an integer and does not exceed $N$. The smallest solution is $m=1$:

$$
N=4,\qquad D=3 .
$$

This is a $(2\times4)$ cell with three dimers and one vacant dimer site.

## Who pays for what

The repaired version of the first argument gives the same balance and shows how the charge moves. Relative to the bulk shares of $3/4$ and $5/4$:

- An As dangling orbital starts with $5/4$ and needs 2, so it must receive $3/4$.
- The As–As bond starts with $5/4+5/4=5/2$ and needs 2, so it releases $1/2$.
- A dimer therefore must receive $2\times 3/4-1/2=1$ electron.
- A vacant dimer site lacks two As atoms, each of which would have had two back bonds. It leaves four Ga orbitals, which release $4\times 3/4=3$ electrons.

With $N-D$ vacant sites,

$$
Q=3(N-D)-D=3N-4D ,
$$

as before. One vacancy pays for three dimers. Writing $v=N-D$ for the number of vacancies gives $Q=4v-N$, so one site in four must be vacant. For a single vacancy per cell, $Q=4-N$. A shorter cell has too many electrons and a longer one too few.

The smaller cells can also be examined one by one. With $D$ running from 0 to $N$, the values of $Q$ are:

- $N=1$: $3,\,-1$
- $N=2$: $6,\,2,\,-2$
- $N=3$: $9,\,5,\,1,\,-3$
- $N=4$: $12,\,8,\,4,\,0,\,-4$

Zero first appears at $N=4$, $D=3$. The two ends of each row are the limiting surfaces. For $D=0$ the bare Ga layer has $3N$ electrons too many. For $D=N$ the unbroken dimer layer is short by $N$ electrons, one for each dimer.

The bond count was tested without using the formula for $Q$. Atomic positions were generated for every $D$ from 0 to $N$ and every $N$ from 1 to 8, and the bonds and dangling orbitals were found from interatomic distances. The resulting excess agreed with $3N-4D$ in every case. The solutions with zero excess in that range were $(N,D)=(4,3)$ and $(8,6)$. This test counts bonds only; how the vacancies are arranged can still matter for the spectrum, as a later section shows.

## Why As orbitals are filled and Ga orbitals emptied

The balance rests on a physical premise: the As dangling levels lie below the Ga dangling levels. A first estimate comes from an $sp^3$ hybrid,

$$
|h\rangle=\frac12|s\rangle+\frac{\sqrt3}{2}|p_h\rangle ,
$$

where $p_h$ points along the hybrid. On a single atom $s$ and $p$ are not coupled, so the energy of the hybrid is

$$
E_h=\frac{E_s+3E_p}{4}.
$$

Take rough, rounded atomic levels: $E_s=-11.5$ eV and $E_p=-5.7$ eV for Ga, and $E_s=-18.9$ eV and $E_p=-9.0$ eV for As. Then

$$
E_h^{\text{Ga}}=\frac{-11.5-17.1}{4}\approx-7.2\ \text{eV},\qquad
E_h^{\text{As}}=\frac{-18.9-27.0}{4}\approx-11.5\ \text{eV}.
$$

The As hybrid is lower by about 4.3 eV. A dangling hybrid is not an energy eigenstate, however. Two hybrids on one atom point in directions whose cosine is $-1/3$, and their coupling is

$$
\langle h_1|H|h_2\rangle=\frac{E_s}{4}+\frac34\left(-\frac13\right)E_p=\frac{E_s-E_p}{4}.
$$

This is about $-1.5$ eV for Ga and $-2.5$ eV for As. These couplings are not small compared with 4.3 eV, so the ordering has to be examined with the whole surface present.

For that purpose a seven-layer slab was diagonalized in a nearest-neighbour $sp^3$ model. Its couplings scale as $\hbar^2/(m_e d^2)$ with the bond length $d$. The dimensionless factors are $-1.3$, $1.4$, $2.2$ and $-0.6$ for $ss\sigma$, $sp\sigma$, $pp\sigma$ and $pp\pi$. The dimer length is 0.250 nm, and the Ga atoms beside the vacancy are moved by a chosen 0.030 nm towards a planar arrangement with their three neighbours. The back face ends in As. Its outward hybrids are removed together with their share of electrons, so that each back-face atom keeps $5/2$.

For $N=4$, $D=3$ the slab has 54 atoms. Its neutral electron number is the sum over the top As layer, three Ga layers, two complete As layers and the back face:

$$
30+3(8\times3)+2(8\times5)+8\times\frac52=30+72+80+20=202 .
$$

These electrons fill 101 spin-degenerate states at each wave vector. On a $4\times4$ mesh of wave vectors the filled and empty states are separated by 1.63 eV, with the middle of the gap at $-8.53$ eV.

The same energy was then used to divide the spectra of other cells. Twice the number of states below it was subtracted from the neutral electron number. This measures the excess from the spectrum, without assigning electrons to bonds at the dimerized face; only the back face keeps its fixed share:

- $N=1$, $D=1$: $-1$
- $N=2$, $D=1$: $+2$
- $N=3$, $D=2$: $+1$
- $N=4$, $D=3$: $0$
- $N=5$, $D=4$: $-1$
- $N=6$, $D=5$: $-2$

Every value equals $3N-4D$. For these cells, then, the model has the division of levels that the counting rule assumes.

In the three-dimer cell the mean occupation is 1.72 electrons for an As dangling hybrid and 0.33 for a Ga dangling hybrid. They are not 2 and 0, because the hybrids mix with the bonds around them and, to a smaller extent, with dangling hybrids on neighbouring atoms. The values also depend on how the hybrid is chosen. Here it is an $sp^3$ hybrid pointing outward; an orbital made orthogonal to the $sp^3$ hybrids along the atom's three bonds holds 1.74 electrons on As and 0.17 on Ga. The counting rule concerns the number of filled states; it does not say that an electron sits entirely in one hybrid.

A nonzero $Q$ should also be read with care. For $N=1$, 3 and 5 the slab has an odd number of electrons, which cannot fill a whole number of spin-degenerate bands, so this nonmagnetic model has no gap. For $N=2$ no gap is resolved at neutral filling. For $N=6$ a separation of 0.02 eV remains, and it is still there on an $8\times8$ mesh. A failed count therefore does not by itself prove that a surface is metallic: a gap can remain within a partly filled group of surface levels. A gap as small as this one, however, is below $k_BT$ at room temperature.

## The three-dimer cell in numbers

Take a rough GaAs lattice constant $a=0.565$ nm. The surface spacing is $a/\sqrt2$, so the $(2\times4)$ cell measures 0.799 nm by 1.598 nm, with an area of 1.277 nm². The electron balance is

$$
n_{\text{av}}=10\times3+3\times4=42,\qquad n_{\text{req}}=14\times3=42 .
$$

There are six filled As dangling orbitals and four empty Ga ones. The top-layer As coverage is $3/4$ of a monolayer.

One electron per cell corresponds to

$$
\frac{1}{1.277\ \text{nm}^2}=7.83\times10^{13}\ \text{cm}^{-2}.
$$

If the vacancy is filled, so that $D=4$, the cell is short by four electrons, or $3.13\times10^{14}$ cm$^{-2}$.

Could bulk doping supply such a number? Consider donors of density $N_d$, fully ionized to a depth $w$, with relative permittivity $\varepsilon_r$. Integrating Poisson's equation twice across this uniform charge gives a potential drop $V_b=eN_dw^2/(2\varepsilon_r\varepsilon_0)$. The transferred sheet density is

$$
N_s=N_dw=\sqrt{\frac{2\varepsilon_r\varepsilon_0N_dV_b}{e}} .
$$

For $N_d=10^{18}$ cm$^{-3}$, a barrier of 0.70 eV and $\varepsilon_r=13$, this is $3.17\times10^{12}$ cm$^{-2}$. Per cell it amounts to

$$
\frac{3.17\times10^{12}}{7.83\times10^{13}}\approx0.040
$$

electron, or one electron for every 25 cells. The shortage of the unbroken dimer layer is about 99 times larger than $N_s$. Since $N_s\propto\sqrt{N_d}$ at fixed barrier, supplying it would take a doping about $10^4$ times higher, near $10^{22}$ cm$^{-3}$, which is no longer doping in the usual sense. Bulk doping at the stated level can charge a sparse set of surface defects, but it cannot repair a wrong dimer number in every cell.

Temperature has a smaller effect in this model. At 850 K, with the chemical potential fixed by neutrality, the slab has about $1.6\times10^{-5}$ thermally excited electrons per cell. This number depends strongly on the gap. If the Ga displacement is set to zero and all else is held fixed, the gap falls from 1.63 to 1.17 eV. With $k_BT\approx0.073$ eV, the factor $\exp[-E_g/(2k_BT)]$ is then multiplied by

$$
\exp\left(\frac{1.63-1.17}{2\times0.073}\right)\approx 23 .
$$

This factor alone would raise the excitation to about $4\times10^{-4}$ electron per cell. The full sum over the slab's states gives about $5\times10^{-4}$, still far below one electron.

## When two top dimers are enough

The relation $D=3N/4$ belongs to the stated structure. Changing the structure changes the balance, and two cases with $N=4$ and $D=2$ show how.

**Ga–Ga bonds.** With a complete Ga layer and no such bonds, two top dimers give $Q=12-8=4$. Each Ga–Ga bond joins two orbitals that would otherwise be empty and accepts two electrons. With $G$ of these bonds,

$$
Q=3N-4D-2G ,
$$

so $G=2$ restores the balance.

There is a related warning about adjacent vacancies. A Ga atom between them has two dangling hybrids. By the coupling found above, their symmetric combination lies near $-7.15-1.45=-8.6$ eV before it interacts with the rest of the crystal. That is close to the dividing energy of $-8.53$ eV, so the assumption that it stays empty is no longer safe. In the slab model it fails. With $N=4$, $D=2$ and the two vacancies side by side, two more states lie below $-8.53$ eV than the counting rule assumes, one for each Ga atom between the vacancies. They hold the four excess electrons, and the neutral slab has a gap of 0.89 eV even without Ga–Ga bonds. The value $Q=4$ is still the correct result of the rule, but here the rule's premise of empty Ga orbitals does not describe the model's spectrum.

The same caution applies to larger cells that pass the count. For $N=8$, $D=6$ the rule gives $Q=0$ for any arrangement. In the slab model the excess at $-8.53$ eV is indeed zero when dimers separate the two vacancies, but with the vacancies side by side the cell is short by four electrons.

**A dimer in the third layer.** Place the two vacancies side by side and remove the two Ga atoms between them. Two third-layer As atoms lose their upward bonds and can form a dimer. The third layer must now enter the count. The top As atoms bring 20 electrons and the six remaining Ga atoms bring 18. The eight third-layer As atoms bring $8\times2\times5/4=20$ for their upward orbitals. The supply is 58.

The demand is 16 for the eight bonds between top As and Ga, and 24 for the twelve bonds between Ga and third-layer As. Each of the three dimers needs 2 for its own bond and 4 for its dangling orbitals, 18 together. The sum is

$$
16+24+18=58 .
$$

This structure also balances. The slab model confirms it: the excess is zero at the same dividing energy, and the gap is 1.69 eV.

## Comparison with the real surface

The lattice constant, dimer length and doping are in the range of real GaAs, and 850 K is a rough typical temperature for growing it from molecular beams. The tight-binding gap is not quantitative: the model's bulk value is 2.10 eV, while real GaAs has roughly 1.4 eV at room temperature. The model also omits the electrostatic field set up by the transferred charge, and its atomic positions are chosen, not relaxed by minimizing an energy. The dimer number also depends on the assumed structure, in particular on a complete second layer without Ga–Ga bonds. The $(2\times4)$ structure generally accepted for As-rich growth conditions is the one with two top dimers and one in the third layer. The number of top dimers is then two instead of three, and the top-layer coverage is $1/2$ instead of $3/4$, although the cell still contains three dimers in all.

Electron counting thus selects candidates and does not rank them. Within the stated conditions, a first-principles study of a neutral, electron-counted surface needs a cell at least as large as $(2\times4)$. Choosing among the structures that pass requires their relaxed total energies and the chemical potential of As. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Lattice constant (rough input): 0.565 nm
Smallest solution: N = 4, D = 3
All solutions up to N = 8 (N, D): [(4, 3), (8, 6)]
Electrons available, top As: 30
Electrons available, Ga upward bonds: 12
Electrons available, total: 42
Electrons required: 42
As dangling orbitals per cell: 6
Ga dangling orbitals per cell: 4
Excess electrons, N = 1, D = 0..1: [3, -1]
Excess electrons, N = 2, D = 0..2: [6, 2, -2]
Excess electrons, N = 3, D = 0..3: [9, 5, 1, -3]
Excess electrons, N = 4, D = 0..4: [12, 8, 4, 0, -4]
Cell size: 0.799 nm x 1.598 nm
Cell area: 1.277 nm^2
Top-layer As coverage: 0.75 monolayer
One electron per cell: 7.83e+13 cm^-2
Missing electrons, four dimers in (2x4): 4 per cell
Same shortage as sheet density: 3.13e+14 cm^-2
sp3 s,p levels, Ga (rough input): (-11.5, -5.7) eV
sp3 s,p levels, As (rough input): (-18.9, -9.0) eV
Coupling factors ss, sp, pp-sigma, pp-pi: (-1.3, 1.4, 2.2, -0.6)
As dimer length (input): 0.250 nm
Trench Ga displacement (input): 0.030 nm
Model bulk gap at zone centre: 2.10 eV
Slab: 7 layers, 54 atoms, 202 electrons
Three-dimer slab gap on k mesh: 1.63 eV
Edge separation without Ga displacement: 1.17 eV
Common reference energy: -8.53 eV
State count N=1, D=1: excess -1 electrons; gap at neutral filling 0.00 eV
State count N=2, D=1: excess +2 electrons; gap at neutral filling 0.00 eV
State count N=3, D=2: excess +1 electrons; gap at neutral filling 0.00 eV
State count N=4, D=3: excess +0 electrons; gap at neutral filling 1.63 eV
State count N=5, D=4: excess -1 electrons; gap at neutral filling 0.00 eV
State count N=6, D=5: excess -2 electrons; gap at neutral filling 0.02 eV
Mean As dangling-hybrid occupation: 1.72 electrons
Mean Ga dangling-hybrid occupation: 0.33 electrons
Third-layer-dimer structure, excess: 0 electrons
Third-layer-dimer slab gap: 1.69 eV
Two top dimers, full Ga layer, excess: 4 electrons
Ga-Ga bonds needed to absorb it: 2
Temperature (input): 850 K
Thermally excited electrons in slab: 1.64e-05 per cell
Bulk doping (input): 1.0e+18 cm^-3
Surface barrier (input): 0.70 eV
Relative permittivity (rough input): 13.0
Depletion sheet density: 3.17e+12 cm^-2
Doping charge per (2x4) cell: 0.040 electrons
Cells sharing one doping electron: 25
```
